# Bateman Kinetics of Trimethylgallium Methyl Loss, Including Coincident Rate Constants

## Successive methyl loss from trimethylgallium

A parcel of carrier gas containing a little trimethylgallium enters the hot zone of a deposition reactor. Before the parcel reaches the growing surface, some molecules may have lost one methyl group, some two, and some all three. The surface then receives a mixture whose composition depends on the time spent in the hot zone. If the methyl groups leave in succession,

\[
\mathrm{Ga(CH_3)_3}\xrightarrow{k_1}\mathrm{Ga(CH_3)_2}
\xrightarrow{k_2}\mathrm{GaCH_3}\xrightarrow{k_3}\mathrm{Ga},
\tag{1}
\]

with one CH₃ released at each arrow, that composition can be found in closed form. The usual formulas contain differences such as \(k_2-k_1\) in their denominators. Nothing singular happens to the gas when two rate constants are equal, so the apparent singularities must cancel. The derivation below shows how, and what remains.

### Rate equations and methyl count

Let \(a,b,c,d\) be the amounts of Ga(CH₃)₃, Ga(CH₃)₂, GaCH₃ and Ga, in that order, each divided by the initial amount of Ga(CH₃)₃. The parcel is closed and isothermal, and \(k_1,k_2,k_3\) are positive and constant in time. Reverse reactions, wall loss, association of fragments and reactions with other gases are neglected. Then

\[
\begin{aligned}
a'&=-k_1a, & b'&=k_1a-k_2b,\\
c'&=k_2b-k_3c, & d'&=k_3c,
\end{aligned}
\tag{2}
\]

where a prime is a time derivative and \(a(0)=1\), \(b(0)=c(0)=d(0)=0\).

These are equations for amounts, not concentrations. In a parcel that expands, every concentration also falls by dilution, which would add a term to each concentration equation. A first-order step changes an amount at a rate proportional to that amount, whatever the volume.

Adding the four equations in (2) cancels every term on the right, so the gallium balance is

\[
a+b+c+d=1 .
\tag{3}
\]

Let \(m\) be the number of methyl groups released per initial molecule. A molecule that has become Ga(CH₃)₂ has released one, GaCH₃ two, and Ga three. Hence

\[
m=b+2c+3d=3-3a-2b-c,
\tag{4}
\]

where the second form follows on inserting \(d=1-a-b-c\). Differentiating the first form and using (2) gives

\[
\begin{aligned}
m'&=(k_1a-k_2b)+2(k_2b-k_3c)+3k_3c\\
&=k_1a+k_2b+k_3c,
\end{aligned}
\]

the sum of the three release rates, as it should be. The quantity \(m\) counts methyl released. It is not the amount of free methyl radical present, because radicals may react further.

### Solution without denominators

The first equation gives \(a=e^{-k_1t}\). Multiplying the second by \(e^{k_2t}\) turns its left-hand side into a total derivative,

\[
\frac{d}{dt}\left(e^{k_2t}b\right)=k_1e^{k_2t}e^{-k_1t}.
\]

Integration from 0 to \(t\), with \(b(0)=0\), and division by \(e^{k_2t}\) give

\[
b(t)=k_1\int_0^t e^{-k_1s}\,e^{-k_2(t-s)}\,ds .
\tag{5}
\]

The integrand has a direct meaning. The molecule keeps all its methyl groups until time \(s\), loses one there, and survives as Ga(CH₃)₂ for the remaining time \(t-s\).

The same integrating factor, now with \(k_3\), gives

\[
c(t)=k_2\int_0^t b(s_2)\,e^{-k_3(t-s_2)}\,ds_2 .
\tag{6}
\]

Inserting (5), with \(s_1\) for its integration variable, yields

\[
\begin{aligned}
c(t)&=k_1k_2D(k_1,k_2,k_3;t),\\
D&=\int_0^t ds_2\int_0^{s_2}ds_1\,
e^{-k_1s_1-k_2(s_2-s_1)-k_3(t-s_2)} .
\end{aligned}
\tag{7}
\]

The two methyl groups leave at \(s_1\) and \(s_2\), in that order.

Equations (5) and (7) settle the question of finiteness before any special case is worked out. Their integrands lie between 0 and 1, the integration regions are bounded, and the integrands are continuous in the times and in the rate constants together. The integrals are therefore continuous functions of the rate constants. As constants approach one another, \(b\) and \(c\) have finite limits that do not depend on the path of approach, and (3) gives the same property to \(d\). Since (5) and (7) were obtained without assuming distinct constants, the limits also solve the rate equations at coincidence.

The early-time behaviour follows as well. When all \(k_it\) are small, the exponentials may be replaced by 1, leaving the areas of the integration regions:

\[
b\simeq k_1t,\qquad c\simeq \tfrac12k_1k_2t^2,\qquad
d\simeq \tfrac16k_1k_2k_3t^3 .
\tag{8}
\]

The last result comes from integrating \(d'=k_3c\). Each further methyl loss costs one more power of time. Because the neglected exponentials do not exceed 1, these leading forms are upper bounds.

### Distinct rate constants

Write \(e_i=e^{-k_it}\). For \(k_1\ne k_2\), integral (5) is elementary:

\[
\begin{aligned}
b&=k_1e^{-k_2t}\int_0^t e^{(k_2-k_1)s}ds
=k_1e^{-k_2t}\,\frac{e^{(k_2-k_1)t}-1}{k_2-k_1}\\
&=\frac{k_1(e_1-e_2)}{k_2-k_1}.
\end{aligned}
\tag{9}
\]

Inserting this in (6) produces two integrals of the same type, one with the pair \(k_1,k_3\) and one with \(k_2,k_3\). Thus

\[
D=\frac{1}{k_2-k_1}\left[
\frac{e_1-e_3}{k_3-k_1}-\frac{e_2-e_3}{k_3-k_2}\right].
\tag{10}
\]

The coefficients of \(e_1\) and \(e_2\) can be read off. That of \(e_3\) is

\[
\begin{aligned}
\frac{1}{k_2-k_1}\left[\frac{1}{k_3-k_2}-\frac{1}{k_3-k_1}\right]
&=\frac{(k_3-k_1)-(k_3-k_2)}{(k_2-k_1)(k_3-k_2)(k_3-k_1)}\\
&=\frac{1}{(k_1-k_3)(k_2-k_3)},
\end{aligned}
\]

where two signs were reversed in the last denominator. Therefore

\[
\begin{aligned}
c=k_1k_2\Bigg[&\frac{e_1}{(k_2-k_1)(k_3-k_1)}
+\frac{e_2}{(k_1-k_2)(k_3-k_2)}\\
&+\frac{e_3}{(k_1-k_3)(k_2-k_3)}\Bigg].
\end{aligned}
\tag{11}
\]

For Ga, use \(d=1-a-b-c\) and collect exponentials. The coefficient of \(e_1\) is

\[
\begin{aligned}
&-1-\frac{k_1}{k_2-k_1}-\frac{k_1k_2}{(k_2-k_1)(k_3-k_1)}\\
&\quad=-\frac{k_2}{k_2-k_1}\left[1+\frac{k_1}{k_3-k_1}\right]
=-\frac{k_2k_3}{(k_2-k_1)(k_3-k_1)} .
\end{aligned}
\]

That of \(e_2\) is

\[
\begin{aligned}
\frac{k_1}{k_2-k_1}-\frac{k_1k_2}{(k_1-k_2)(k_3-k_2)}
&=-\frac{k_1}{k_1-k_2}\left[1+\frac{k_2}{k_3-k_2}\right]\\
&=-\frac{k_1k_3}{(k_1-k_2)(k_3-k_2)} .
\end{aligned}
\]

The coefficient of \(e_3\) comes from \(c\) alone. Together,

\[
\begin{aligned}
d=1&-\frac{k_2k_3e_1}{(k_2-k_1)(k_3-k_1)}
-\frac{k_1k_3e_2}{(k_1-k_2)(k_3-k_2)}\\
&-\frac{k_1k_2e_3}{(k_1-k_3)(k_2-k_3)} .
\end{aligned}
\tag{12}
\]

Equations (9), (11) and (12), with \(a=e_1\), are the Bateman expressions for the chain. Interchanging any two constants only permutes the terms of (12), so the growth of Ga alone cannot reveal which constant belongs to which step. The intermediates do carry information about the order.

### Coincident rate constants

Let \(k_1=k\) and \(k_2=k+\delta\). Equation (9) becomes

\[
b=kt\,e^{-kt}\,\frac{1-e^{-\delta t}}{\delta t}
=kt\,e^{-kt}\left[1-\frac{\delta t}{2}
+\frac{(\delta t)^2}{6}-\cdots\right].
\tag{13}
\]

The numerator vanishes together with the denominator, and

\[
b\to kt\,e^{-kt}\qquad(k_2\to k_1=k).
\tag{14}
\]

Direct substitution confirms it: \(b'=ke^{-kt}-k^2te^{-kt}=ka-kb\). The factor \(t\) is the length of the integration range in (5). With equal constants, every possible moment for the first loss has the same weight \(e^{-kt}\). The factor \(t\) does not lead to unlimited growth, because the exponential eventually dominates. Equation (13) also shows that the relevant small quantity is \(|k_2-k_1|t\), not just the fractional difference of the constants.

For \(c\), suppose two constants equal \(p\) and the remaining one is \(r\ne p\). The sum in brackets in (11) is unchanged by any permutation of the constants, and continuity carries this symmetry to coincidence. It is therefore enough to let the first two arguments of \(D\) merge. Equation (10) is a difference quotient,

\[
D(p,q,r;t)=\frac{G(p)-G(q)}{q-p},\qquad
G(x)=\frac{e^{-xt}-e^{-rt}}{r-x},
\]

so its limit for \(q\to p\) is \(-G'(p)\). The quotient rule gives

\[
G'(x)=-\frac{te^{-xt}}{r-x}+\frac{e^{-xt}-e^{-rt}}{(r-x)^2},
\]

and hence

\[
D(p,p,r;t)=\frac{te^{-pt}}{r-p}
-\frac{e^{-pt}-e^{-rt}}{(r-p)^2}.
\tag{15}
\]

In every case \(c=k_1k_2D\). The assignments are:

- \(k_1=k_2\): \(p=k_1\), \(r=k_3\), and \(b\) is given by (14).
- \(k_2=k_3\): \(p=k_2\), \(r=k_1\), and \(b\) is still given by (9).
- \(k_1=k_3\): \(p=k_1\), \(r=k_2\), and \(b\) is again given by (9).

The third case is not a coincidence of consecutive constants, yet (11) needs the same care there.

If all three constants equal \(k\), put \(p=k\) and \(r=k+\delta\) in (15):

\[
\begin{aligned}
D&=e^{-kt}\left[\frac{t}{\delta}-\frac{1-e^{-\delta t}}{\delta^2}\right]\\
&=e^{-kt}\left[\frac{t}{\delta}-\frac{1}{\delta^2}
\left(\delta t-\frac{\delta^2t^2}{2}+\frac{\delta^3t^3}{6}-\cdots\right)\right]\\
&\to \tfrac12t^2e^{-kt}.
\end{aligned}
\]

Thus

\[
c=\tfrac12(kt)^2e^{-kt},\qquad
d=1-e^{-kt}\left[1+kt+\tfrac12(kt)^2\right].
\tag{16}
\]

For the other coincidences, \(d\) follows from (3), and \(m\) follows from (4) throughout.

### The maximum of Ga(CH₃)₂

Differentiating (9) gives

\[
b'=\frac{k_1e_1}{k_2-k_1}\left[k_2e^{-(k_2-k_1)t}-k_1\right].
\]

For either order of the constants this changes sign once, from positive to negative. The bracket vanishes at

\[
t_*=\frac{\ln(k_2/k_1)}{k_2-k_1}.
\tag{17}
\]

At this time \(b'=0\) in (2), so \(b=(k_1/k_2)a\). Since \(e^{-k_1t_*}=(k_1/k_2)^{k_1/(k_2-k_1)}\),

\[
b_*=\left(\frac{k_1}{k_2}\right)^{1+k_1/(k_2-k_1)}
=\left(\frac{k_1}{k_2}\right)^{k_2/(k_2-k_1)} .
\tag{18}
\]

With \(k_2=k(1+\varepsilon)\) and \(k_1=k\), one has \(t_*=\ln(1+\varepsilon)/(k\varepsilon)\to1/k\) and \(\ln b_*=-(1+\varepsilon)\ln(1+\varepsilon)/\varepsilon\to-1\). The coincident maximum is therefore \(1/e\), reached at \(t=1/k\).

### A numerical case

Take the round model values \(k_1=2\), \(k_2=5\) and \(k_3=1\ \mathrm{s^{-1}}\). They are not measured constants of trimethylgallium. At \(t=0.5\ \mathrm s\), the exponentials are \(e_1=0.3679\), \(e_2=0.0821\) and \(e_3=0.6065\). From (9),

\[
b=\frac{2(0.3679-0.0821)}{5-2}=0.1905 .
\]

The denominators in (11) are \((3)(-1)=-3\), \((-3)(-4)=12\) and \((1)(4)=4\), in units of \(\mathrm{s^{-2}}\). Thus

\[
\begin{aligned}
D&=(-0.12263+0.00684+0.15163)\ \mathrm{s^2}\\
&=0.03585\ \mathrm{s^2},
\end{aligned}
\]

up to rounding in the last digit, and \(c=10\times0.03585=0.3585\). The balances give

\[
\begin{aligned}
d&=1-0.3679-0.1905-0.3585=0.0831,\\
m&=0.1905+2(0.3585)+3(0.0831)=1.157 .
\end{aligned}
\]

On average, a little more than one methyl group has left each initial molecule, although about 37% of the molecules are still intact.

Now set \(k_2=k_1=2\ \mathrm{s^{-1}}\) and keep \(k_3=1\ \mathrm{s^{-1}}\). Since \(k_1t=1\), equation (14) gives \(b=0.3679\), equal to \(a\). In (15), \(r-p=-1\ \mathrm{s^{-1}}\), so

\[
\begin{aligned}
D&=(-0.18394+0.23865)\ \mathrm{s^2}=0.05471\ \mathrm{s^2},\\
c&=4\times0.05471=0.2188,\qquad d=0.0454 .
\end{aligned}
\]

The slower second step holds more gallium as Ga(CH₃)₂. The maximum of this species rises from 0.217 at 0.305 s to 0.368 at 0.500 s when \(k_2\) is lowered from 5 to \(2\ \mathrm{s^{-1}}\).

The other coincidences behave as smoothly. For \((k_1,k_2,k_3)=(2,1,1)\ \mathrm{s^{-1}}\), \(c=0.1292\); for \((2,5,2)\ \mathrm{s^{-1}}\), \(c=0.2956\). The latter set differs from the original one only in \(k_3\), so \(a\) and \(b\) are unchanged. The faster last step merely moves gallium from GaCH₃ to Ga, with \(c+d=0.4416\) in both cases. For three constants of \(2\ \mathrm{s^{-1}}\), (16) gives \(c=0.1839\) and \(d=0.0803\).

The approach to \(k_2=k_1\) can be followed by setting \(k_2=2(1+\varepsilon)\ \mathrm{s^{-1}}\). For \(\varepsilon=0.1,\,0.01,\,0.001\), \(b\) is 0.3501, 0.3660 and 0.3677. Its deviation relative to the coincident value, divided by \(\varepsilon\), is \(-0.4837\), \(-0.4983\) and \(-0.4998\). Equation (13), with \(\delta t=\varepsilon\) here, predicts \(-1/2+\varepsilon/6\) to this order. A one-percent difference between the constants thus changes \(b\) by about half a percent at this time.

The time profile of the distinct set, given in the numerical output, shows the successive populations. At 0.1 s, \(d=0.00137\), below the bound 0.00167 from (8). At 0.5 s GaCH₃ is still increasing, since \(k_2b=0.953\ \mathrm{s^{-1}}\) exceeds \(k_3c=0.358\ \mathrm{s^{-1}}\). At 1 s the corresponding rates are 0.429 and \(0.474\ \mathrm{s^{-1}}\), so its maximum lies between these times. At 4 s, 95.5% of the gallium is Ga and 4.5% is GaCH₃; the slow last step holds back most of the remaining methyl.

The ratio of the first two species follows from (9):

\[
\frac ba=\frac{k_1}{k_2-k_1}\left[1-e^{-(k_2-k_1)t}\right].
\]

For \(k_2>k_1\) it tends to \(k_1/(k_2-k_1)=0.667\) in this example, and the values at 2 s already give 0.665. The steady-state estimate obtained by setting \(b'=0\) is \(k_1/k_2=0.4\). That estimate requires \(k_2\gg k_1\), which is not satisfied here.

### Evaluation near coincidence

A finite limit does not guarantee an accurate numerical subtraction. When \(k_1\) and \(k_2\) nearly agree, \(e_1-e_2\) is small, while the rounding error of each exponential is not correspondingly small. Division by \(k_2-k_1\) magnifies that error. Factoring out the mean exponential cures this. With \(x=(k_2-k_1)t/2\),

\[
e_1-e_2=e^{-(k_1+k_2)t/2}\left(e^x-e^{-x}\right)
=2e^{-(k_1+k_2)t/2}\sinh x .
\]

Since \(k_2-k_1=2x/t\), equation (9) becomes

\[
b=k_1t\,e^{-(k_1+k_2)t/2}\,\frac{\sinh x}{x},
\tag{19}
\]

with \(\sinh x/x=1\) at \(x=0\). For \(k_1=2\ \mathrm{s^{-1}}\) and \(\varepsilon=10^{-12}\), the largest relative error found at twenty times between 0.1 and 2 s was \(2.9\times10^{-4}\) for the direct difference and \(2\times10^{-16}\) for (19), both in double precision and relative to a high-precision value. In (11) the denominators are products of two differences, so three nearly equal constants demand still more care. The integral (7) has no such denominators.

As a test of the algebra, the closed forms for all five sets of constants were compared with the matrix exponential of the rate equations at four times. The amounts and the separately integrated methyl release agreed within \(10^{-12}\).

### Where the description fails

The formulas were derived for constant \(k_i\). Along a temperature ramp the first-order equations remain linear, but survival factors such as \(e^{-k_1s}\) must be replaced by exponentials of time-integrated rate constants, here \(\exp[-\int_0^s k_1(u)\,du]\). The prefactors \(k_1\) and \(k_2\) in (5) and (7) move inside the integrals, each taken at the moment of the corresponding loss. The sums (9), (11) and (12) then fail in general. If the three constants keep fixed ratios during the ramp, however, the sums still hold with each \(k_it\) in the exponentials replaced by \(\int_0^t k_i(u)\,du\). Unimolecular rate constants can also depend on pressure and on the carrier gas, so one set of values belongs to one set of conditions.

If methyl radicals released by the chain recombine with gallium fragments, the reverse rates contain products of two changing concentrations and the chain ceases to be linear. Association of fragments has the same effect. First-order loss of fragments to a wall keeps the equations linear, but the gas-phase balance (3) then fails unless the deposited gallium is counted. A group-V hydride can form an adduct with trimethylgallium and open other routes for methyl removal, which scheme (1) does not contain. Finally, \(t\) is the age of a single parcel. Where diffusion or recirculation mixes parcels of different ages, the composition at the surface is an average over those ages, not the composition at their mean age.

## Values computed for the example and the checks

```
Model constants k1, k2, k3 (1/s): 2.0 5.0 1.0
Observation time: 0.5 s
exp(-k1 t) = 0.367879 (dimensionless)
exp(-k2 t) = 0.082085 (dimensionless)
exp(-k3 t) = 0.606531 (dimensionless)
distinct kernel of c, term 1: -0.122626 s^2
distinct kernel of c, term 2: +0.006840 s^2
distinct kernel of c, term 3: +0.151633 s^2
distinct kernel of c, sum: 0.035847 s^2
Amounts per initial Ga(CH3)3 at the observation time:
case; k1,k2,k3 (1/s); Ga(CH3)3, Ga(CH3)2, GaCH3, Ga, CH3 released
all distinct; 2,5,1; 0.367879  0.190530  0.358466  0.083125  1.156836
k1=k2; 2,2,1; 0.367879  0.367879  0.218846  0.045395  0.941757
k2=k3; 2,1,1; 0.367879  0.477302  0.129228  0.025590  0.812529
k1=k3; 2,5,2; 0.367879  0.190530  0.295583  0.146008  1.219719
all equal; 2,2,2; 0.367879  0.367879  0.183940  0.080301  0.976663
Time profile, distinct constants: t (s); same five amounts
0.10; 0.818731  0.141467  0.038433  0.001369  0.222441
0.25; 0.606531  0.213351  0.163987  0.016132  0.589720
0.50; 0.367879  0.190530  0.358466  0.083125  1.156836
1.00; 0.135335  0.085732  0.474196  0.304737  1.948335
2.00; 0.018316  0.012180  0.277324  0.692180  2.643369
4.00; 0.000335  0.000224  0.044671  0.954770  2.953875
k1=k2 kernel of c, t*exp term: -0.183940 s^2
k1=k2 kernel of c, difference term: +0.238651 s^2
k1=k2 kernel of c, sum: 0.054711 s^2
Approach to k1=k2=2 1/s, k3=1 1/s, with k2=2(1+eps) 1/s:
eps; Ga(CH3)2; GaCH3; Ga; (b/b_limit-1)/eps
0.1; 0.350084; 0.233235; 0.048802; -0.48374
0.01; 0.366046; 0.220331; 0.045743; -0.49834
0.001; 0.367696; 0.218995; 0.045430; -0.49983
Ga(CH3)2 peak, all distinct: t = 0.305430 s, amount = 0.217153
Ga(CH3)2 peak, k1=k2: t = 0.500000 s, amount = 0.367879
Largest relative error of b at eps=1e-12, t from 0.1 to 2 s:
direct difference: 2.9e-04
sinh form: 2.3e-16
```
